# Electron spin polarisation from circularly polarised light in GaAs

**The question**

A beam of circularly polarised light travels along $+z$ through a direct-gap zinc-blende crystal such as GaAs and lifts electrons from the filled valence bands into the empty conduction band. The conduction edge consists of one orbital state $|S\rangle$, invariant under the symmetry operations of the tetrahedral group, with spin up or down. The valence edge consists of three orbital states $|X\rangle,|Y\rangle,|Z\rangle$, which transform like $x,y,z$, each with spin up or down. Spin-orbit coupling acts on these six valence states as

$$H_{\rm so}=\frac{2\Delta}{3\hbar^2}\,\mathbf L\cdot\mathbf S ,$$

where $\mathbf L$ is the angular momentum of an $l=1$ triplet built from $X,Y,Z$:

$$|1,\pm1\rangle=\mp\frac{|X\rangle\pm i|Y\rangle}{\sqrt2},\qquad |1,0\rangle=|Z\rangle .$$

The part of the light field that causes absorption varies as $\hat{\mathbf e}\,e^{-i\omega t}$ with $\hat{\mathbf e}=(\hat{\mathbf x}+i\hat{\mathbf y})/\sqrt2$. The photon momentum is neglected, so an electron keeps its wave vector $\mathbf k$. By the golden rule, each transition rate is proportional to $|\langle c|\hat{\mathbf e}\cdot\mathbf p|v\rangle|^2$. The electron spin polarisation along $+z$ is

$$P=\frac{N_\uparrow-N_\downarrow}{N_\uparrow+N_\downarrow},$$

where $N_\uparrow$ and $N_\downarrow$ are the rates at which conduction electrons of each spin are created. Thus $P$ describes the electrons at the moment of excitation, before any spin relaxation.

For numerical work take the round model values $E_g=1.5$ eV for the gap, $\Delta=0.3$ eV, and a reduced electron-hole mass of 0.05 electron masses for every valence band. They have the rough size found in GaAs but are not its measured parameters. The gap corresponds to a wavelength of 827 nm.

## (a) Which orbital state absorbs?

**Use symmetry to find the form of $\langle S|p_i|X_j\rangle$, with $X_j=X,Y,Z$. Then find the amplitude for absorption from each state $|1,m\rangle$.**

**Answer.** Take $i\neq j$ and rotate the crystal by $180^\circ$ about axis $i$, which is a symmetry operation. The rotation leaves $S$ and $p_i$ unchanged but reverses $X_j$. The matrix element therefore equals its own negative and is zero. A $120^\circ$ rotation about the cube diagonal $[111]$ permutes $x,y,z$ cyclically, so the three diagonal elements are equal. Hence

$$\langle S|p_i|X_j\rangle=P_0\,\delta_{ij}.$$

The momentum operator does not act on spin, so the electron's spin is unchanged in the transition. For the orbital part,

$$\langle S|\hat{\mathbf e}\cdot\mathbf p|1,-1\rangle=\tfrac12\langle S|(p_x+ip_y)|X-iY\rangle=\tfrac12\,[1+i(-i)]P_0=P_0,$$

$$\langle S|\hat{\mathbf e}\cdot\mathbf p|1,+1\rangle=-\tfrac12\,[1+i\cdot i]P_0=0,\qquad \langle S|\hat{\mathbf e}\cdot\mathbf p|1,0\rangle=0 .$$

Only the component $|1,-1\rangle$ absorbs. This expresses the conservation of angular momentum about $z$: the photon brings $+\hbar$, and the final orbital state has $m=0$.

## (b) The spin-orbit states

**Find the energies of the valence levels, and write the states with $m_J=-3/2$ and $m_J=-1/2$ in terms of orbital and spin states.**

**Answer.** With $\mathbf J=\mathbf L+\mathbf S$, squaring gives $\mathbf L\cdot\mathbf S=(J^2-L^2-S^2)/2$. For $l=1$ and spin $1/2$ the possible values are $J=3/2$ and $J=1/2$:

$$J=\tfrac32:\quad \frac{\mathbf L\cdot\mathbf S}{\hbar^2}=\tfrac12\left(\tfrac{15}{4}-2-\tfrac34\right)=\tfrac12,\qquad E=+\frac{\Delta}{3},$$

$$J=\tfrac12:\quad \frac{\mathbf L\cdot\mathbf S}{\hbar^2}=\tfrac12\left(\tfrac34-2-\tfrac34\right)=-1,\qquad E=-\frac{2\Delta}{3}.$$

The four $J=3/2$ states form the top of the valence band. The two $J=1/2$ states, called split-off, lie $\Delta$ lower. In the model the shifts are $+0.100$ eV and $-0.200$ eV.

The state of lowest $m_J$ can be formed in one way:

$$|\tfrac32,-\tfrac32\rangle=|1,-1\rangle\!\downarrow .$$

Apply $J_+=L_++S_+$. On the left, $J_+$ gives the factor $\hbar\sqrt{15/4-3/4}=\sqrt3\,\hbar$. On the right, $L_+|1,-1\rangle=\sqrt2\,\hbar|1,0\rangle$ and $S_+\!\downarrow\,=\hbar\!\uparrow$. Therefore

$$|\tfrac32,-\tfrac12\rangle=\sqrt{\tfrac13}\,|1,-1\rangle\!\uparrow+\sqrt{\tfrac23}\,|1,0\rangle\!\downarrow .$$

The space with $m_J=-1/2$ is two-dimensional. Its other state must have $J=1/2$ and be orthogonal to the first:

$$|\tfrac12,-\tfrac12\rangle=-\sqrt{\tfrac23}\,|1,-1\rangle\!\uparrow+\sqrt{\tfrac13}\,|1,0\rangle\!\downarrow ,$$

up to a phase that does not affect the rates.

## (c) Excitation at the gap

**Find the relative rates from all six valence states. Give the four $J=3/2$ states equal weight and find $P$ and the mean electron spin. Check the balance of angular momentum.**

**Answer.** By part (a), the rate is $|P_0|^2$ times the squared coefficient of $|1,-1\rangle$, and the spin attached to that component is the spin of the conduction electron:

| Valence state | Rate / $\lvert P_0\rvert^2$ | Electron spin |
|---|---|---|
| $J=3/2,\ m_J=-3/2$ | $1$ | down |
| $J=3/2,\ m_J=-1/2$ | $1/3$ | up |
| $J=1/2,\ m_J=-1/2$ | $2/3$ | up |

The states with $m_J=+1/2$ and $+3/2$ do not contain $|1,-1\rangle$, since adding a spin of $\pm1/2$ to $m=-1$ cannot give a positive $m_J$. They do not absorb this light.

For $\mathbf k$ along the beam, the $m_J=\pm3/2$ states belong to the heavy-hole band and the $J=3/2$, $m_J=\pm1/2$ states to the light-hole band; part (e) shows why. In this sense the heavy-hole and light-hole transitions have strengths $1:\tfrac13=3:1$. They produce opposite spins, so

$$P=\frac{\tfrac13-1}{\tfrac13+1}=-\frac12 .$$

The degree of polarisation is 50 percent, and the minus sign says that most spins point against the beam. Three electrons in four have spin $-\hbar/2$ and one has $+\hbar/2$. The mean is $P\hbar/2=-\hbar/4=-2.64\times10^{-35}$ J s. With the opposite helicity the roles of $m_J$ and $-m_J$ are exchanged, and $P=+1/2$.

The mean $m_J$ of the emptied valence states, weighted by rate, is

$$\frac{3\left(-\tfrac32\right)+1\left(-\tfrac12\right)}{4}=-\frac54 .$$

The electron's angular momentum thus changes on average by $[-\tfrac14-(-\tfrac54)]\hbar=+\hbar$, the amount carried by the photon. The conduction spin is negative although the photon brings positive angular momentum, because the absorbing valence states start with still more negative values.

## (d) The split-off states join

**Find $P$ when all six valence states contribute with equal weight, and explain the result without using the individual rates.**

**Answer.** The spin-up rate becomes $\tfrac13+\tfrac23=1$, while the spin-down rate remains 1. Hence $P=0$.

For a general argument, let $|v\rangle$ be any orthonormal set spanning the six valence states. The amplitude for creating an electron of spin $s$ is $A_{sv}=P_0\langle 1,-1;s|v\rangle$. Completeness gives

$$\sum_v A_{sv}A_{s'v}^*=|P_0|^2\sum_v\langle1,-1;s|v\rangle\langle v|1,-1;s'\rangle=|P_0|^2\delta_{ss'} .$$

Both spins are created at the same rate, with no coherence between them. The form of the spin-orbit states has dropped out. The light acts on the orbital motion alone, and spin-orbit coupling passes the orientation on to the spin only if the spin-orbit states contribute with unequal weights, for example when the photon energy is large enough for some of them and too small for others. When all are included equally, the selection is lost.

## (e) All directions of k

**In a bulk crystal the excited electrons have wave vectors in all directions, at an angle $\theta$ to the beam. Assume spherical bands and band energies small compared with $\Delta$, so that $J=3/2$ and $J=1/2$ do not mix. Find the rates from the heavy and light bands as functions of $\theta$. Does the result of part (c) survive the average over directions?**

**Answer.** First identify the bands. At small $\mathbf k$ the term $(\hbar/m_e)\mathbf k\cdot\mathbf p$ couples the valence states to $|S\rangle$. By part (a), it couples only the orbital state pointing along $\mathbf k$. The conduction band lies above, so second-order perturbation theory pushes this longitudinal component down. States with angular momentum $\pm3/2$ along $\mathbf k$ consist of $m=\pm1$ orbitals about $\mathbf k$ and have no longitudinal component. This coupling does not push them down, and they form the heavy band, whose weaker downward curvature comes from coupling to more distant bands. States with $\pm1/2$ along $\mathbf k$ have a longitudinal weight of $2/3$, bend down more strongly and form the light band. The labels heavy and light therefore refer to the axis $\mathbf k$, while the selection rules refer to the beam.

Within $J=3/2$, the operator $(\mathbf J\cdot\hat{\mathbf k})^2/\hbar^2$ has the value $9/4$ in the heavy band and $1/4$ in the light band. The projector onto the heavy band is thus

$$\Pi_h=\frac12\left[\frac{(\mathbf J\cdot\hat{\mathbf k})^2}{\hbar^2}-\frac14\right].$$

The absorbing component with spin down is $|\tfrac32,-\tfrac32\rangle$. The one with spin up has the part $\sqrt{1/3}\,|\tfrac32,-\tfrac12\rangle$ within $J=3/2$. Summing over the two states of the heavy band, in units of $|P_0|^2$,

$$N_\downarrow^h=\langle-\tfrac32|\Pi_h|-\tfrac32\rangle,\qquad N_\uparrow^h=\tfrac13\langle-\tfrac12|\Pi_h|-\tfrac12\rangle .$$

Put $\hat{\mathbf k}$ in the $xz$ plane and write $c=\cos\theta$. The cross terms $J_xJ_z+J_zJ_x$ change $m_J$ by one and have no diagonal elements. With $\langle J_x^2\rangle=\hbar^2(15/4-m_J^2)/2$, which is $3\hbar^2/4$ for $|m_J|=3/2$ and $7\hbar^2/4$ for $|m_J|=1/2$,

$$N_\downarrow^h=\tfrac12\left[\tfrac94c^2+\tfrac34(1-c^2)-\tfrac14\right]=\frac{1+3c^2}{4},$$

$$N_\uparrow^h=\tfrac13\cdot\tfrac12\left[\tfrac14c^2+\tfrac74(1-c^2)-\tfrac14\right]=\frac{1-c^2}{4}.$$

The two bands together must give the totals of part (c), $1$ for down and $\tfrac13$ for up. Subtraction yields the light band:

$$N_\downarrow^l=\frac{3(1-c^2)}{4},\qquad N_\uparrow^l=\frac{1+3c^2}{12}.$$

The total rates and the differences, up minus down, are

$$\text{heavy: }\ \frac{1+c^2}{2},\quad -c^2;\qquad\text{light: }\ \frac{5-3c^2}{6},\quad c^2-\frac23 .$$

At $\theta=0$ the rates are $1$ and $\tfrac13$, the ratio $3:1$ of part (c). At $60^\circ$ they are 0.625 and 0.708, so for a given $\mathbf k$ the light band already has the larger rate. How much each band absorbs at a given photon energy also depends on its density of states. At $90^\circ$ they are 0.500 and 0.833; the heavy band then gives no net spin, and the light band gives a difference of $-0.667$.

For an isotropic distribution, $\langle c^2\rangle=\tfrac12\int_{-1}^{1}c^2\,dc=\tfrac13$. Both bands then have the same averages:

$$\text{rate}=\frac23,\qquad N_\uparrow-N_\downarrow=-\frac13,\qquad P=-\frac12 .$$

Spin components perpendicular to $z$ average to zero, because a rotation about the beam changes $\hat{\mathbf e}$ by a phase alone.

The 50 percent polarisation survives, and in a stronger form. Each band gives it separately, so it does not matter that the heavy and light bands have different densities of states. The ratio $3:1$ does not survive: the direction-averaged strengths are $1:1$.

A different case arises if strain along $z$ separates the $m_J=\pm3/2$ and $\pm1/2$ levels at $\mathbf k=0$ by much more than the band energies involved, but by much less than $\Delta$. Light just above the smaller of the two gaps then excites only the upper valence level. By the table in part (c), it gives $P=-1$ if that level is $\pm3/2$ and $P=+1$ if it is $\pm1/2$; the sign of the strain decides which. The condition on $\Delta$ is needed only for the rates in the table, not for these two values of $P$. Strain along $z$ conserves $m_J$, and any mixture of the two $m_J=-1/2$ states still contains only $|1,-1\rangle\!\uparrow$ and $|1,0\rangle\!\downarrow$, of which only the first absorbs. The lower level cannot be excited alone in this way, because the upper band also absorbs at the higher photon energy.

## (f) Dependence on photon energy

**Take parabolic bands with reduced masses $\mu_h,\mu_l,\mu_{so}$. Find $P$ as a function of photon energy and evaluate it at 1.6, 1.9 and 2.1 eV. When does the polarisation vanish?**

**Answer.** For each band the pair energy is $E_b+\hbar^2k^2/2\mu_b$, with $E_h=E_l=E_g$ and $E_{so}=E_g+\Delta$. The density of pairs at the photon energy is

$$g_b=\int\!\frac{d^3k}{(2\pi)^3}\,\delta\!\left(\hbar\omega-E_b-\frac{\hbar^2k^2}{2\mu_b}\right)=\frac{k^2}{2\pi^2}\,\frac{\mu_b}{\hbar^2k}=\frac{\mu_bk}{2\pi^2\hbar^2},$$

with $k=\sqrt{2\mu_b(\hbar\omega-E_b)}/\hbar$. Thus $g_b\propto\mu_b^{3/2}\sqrt{\hbar\omega-E_b}$ above the edge, and $g_b=0$ below it.

The projector onto $J=1/2$ does not depend on the direction of $\mathbf k$, so the split-off band gives $\tfrac23$ up and none down for every $\theta$. Adding the bands with their densities,

$$P=\frac{-\tfrac13(g_h+g_l)+\tfrac23g_{so}}{\tfrac23(g_h+g_l)+\tfrac23g_{so}} .$$

Divide numerator and denominator by $(g_h+g_l)/3$ and define $w=2g_{so}/(g_h+g_l)$, the split-off density relative to the mean of the other two:

$$P=-\frac{1-w}{2+w}.$$

This contains both earlier results: $w=0$ gives $-\tfrac12$ and $w=1$ gives zero. For equal masses,

$$w=\sqrt{\frac{\hbar\omega-E_g-\Delta}{\hbar\omega-E_g}} .$$

- At 1.6 eV the photon energy is below the split-off edge at $1.5+0.3=1.8$ eV. Hence $w=0$ and $P=-50$ percent.
- At 1.9 eV, $w=\sqrt{0.1/0.4}=0.500$ and $P=-0.500/2.500=-20$ percent.
- At 2.1 eV, $w=\sqrt{0.3/0.6}=0.707$ and $P=-0.293/2.707=-10.8$ percent.

A direct sum over $k$ gives the same three values, as the numerical output shows. That sum checks the density factors within the parabolic model, not the model itself.

The polarisation does not vanish at the split-off edge. In this model $g_{so}$ is still zero there and $P$ is still $-\tfrac12$; above the edge $P$ rises towards zero as the split-off density grows. For equal masses and $\hbar\omega-E_g\gg\Delta$, expanding the root gives $w\simeq1-\Delta/[2(\hbar\omega-E_g)]$, and therefore

$$P\simeq-\frac{\Delta}{6(\hbar\omega-E_g)} .$$

Zero is approached but not reached at any finite photon energy. With unequal masses, $w$ tends to $2\mu_{so}^{3/2}/(\mu_h^{3/2}+\mu_l^{3/2})$. If this exceeds 1, $P$ passes through zero at a finite energy and changes sign.

These high-energy statements belong to the model. The excess energy above the gap already equals $\Delta$ at the split-off edge, and it is 0.4 and 0.6 eV at photon energies of 1.9 and 2.1 eV. It is then no longer small compared with $\Delta$. The mixing of $J=3/2$ with $J=1/2$ and the departure from parabolic bands matter, so the value $-\tfrac12$ at the split-off edge and the last two percentages show the trend within this model and are not predictions for GaAs. At 1.6 eV the excess energy is a third of $\Delta$, and the exact value of $-50$ percent there also belongs to the model. The result at the gap and the cancellation for equal weights in part (d) do not depend on this extrapolation.

## Values computed for the example and the checks

```
Model gap: 1.5 eV
Model spin-orbit splitting: 0.3 eV
Common reduced mass: 0.05 electron masses
Wavelength at the gap: 827 nm
J=3/2 level shift: +0.100 eV
J=1/2 level shift: -0.200 eV
Rates to spin up and spin down, units |P0|^2:
 J=3/2 mJ=+3/2: up 0.0000, down 0.0000
 J=3/2 mJ=+1/2: up 0.0000, down 0.0000
 J=3/2 mJ=-1/2: up 0.3333, down 0.0000
 J=3/2 mJ=-3/2: up 0.0000, down 1.0000
 J=1/2 mJ=+1/2: up 0.0000, down 0.0000
 J=1/2 mJ=-1/2: up 0.6667, down 0.0000
Rate ratio mJ=-3/2 to mJ=-1/2 (J=3/2): 3.000
Rate ratio split-off to mJ=-1/2 (J=3/2): 2.000
P at the gap: -50.0 percent
P at the gap, opposite helicity: 50.0 percent
P, all valence states equally weighted: 0.0 percent
Mean electron spin at the gap: -0.250 hbar
The same in SI: -2.636e-35 J s
Mean valence mJ emptied at the gap: -1.250
k at an angle to the light: rate, up minus down (|P0|^2)
  0 deg heavy: 1.000, -1.000
  0 deg light: 0.333, +0.333
  0 deg split-off: 0.667, +0.667
 60 deg heavy: 0.625, -0.250
 60 deg light: 0.708, -0.417
 60 deg split-off: 0.667, +0.667
 90 deg heavy: 0.500, +0.000
 90 deg light: 0.833, -0.667
 90 deg split-off: 0.667, +0.667
Average over directions of k: rate, up minus down, P
 heavy: 0.667, -0.333, -50.0 percent
 light: 0.667, -0.333, -50.0 percent
 split-off: 0.667, +0.667, 100.0 percent
Photon energy, w, P by formula, P by k sum (common mass)
 1.6 eV: 0.000, -50.0 percent, -50.0 percent
 1.9 eV: 0.500, -20.0 percent, -20.0 percent
 2.1 eV: 0.707, -10.8 percent, -10.8 percent
```
